# Escape of Electron-Hole Pairs in Irradiated Silica at Zero Field: verification in Python

```python
"""Escape of an isolated electron-hole pair in silica (Onsager problem).

Result under test: r_c = e^2/(4 pi eps0 eps_r kT), and at zero field a pair
starting at separation r0 escapes with probability exp(-r_c/r0).
With a sink at radius a and an escape sphere at radius R:
  P = (exp(-r_c/r0)-exp(-r_c/a)) / (exp(-r_c/R)-exp(-r_c/a)).
With a uniform field E, f = eE/kT, A = r_c/r, B = f r (1+cos theta)/2:
  P = Prob(Poisson(B) >= Poisson(A)), averaged over directions.
Lengths are in nm, energies in eV, fields in MV/cm unless named otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import gammainc, gammaln

# Chosen inputs; material values are rough typical ones.
temperature = 300.0
eps_static = 3.9
eps_optical = 2.1
r0 = 7.0
mobility_cm2 = 20.0
mass_ratio = 0.5
oxide_nm = 100.0
phonon_eV = 0.06
pair_energy_eV = 17.0
electron_loss = 0.35       # eV/nm, fast electron
alpha_loss = 130.0         # eV/nm, alpha particle of a few MeV
breakdown_field = 10.0     # MV/cm


def thermal_energy(temp):
    return const.k * temp / const.e


def onsager_radius(temp, eps):
    return 1e9 * const.e**2 / (4 * np.pi * const.epsilon_0 * eps
                              * const.k * temp)


def escape_between(rc, start, sink, outer):
    inner = np.exp(-rc / sink)
    return (np.exp(-rc / start) - inner) / (np.exp(-rc / outer) - inner)


def reduced_field(field):
    """eE/kT in 1/nm; 1 MV/cm equals 0.1 V/nm."""
    return 0.1 * field / thermal_energy(temperature)


def escape_poisson(a_mean, b_mean):
    """Probability that Poisson(b_mean) is at least Poisson(a_mean)."""
    b_mean = np.asarray(b_mean, dtype=float)
    total = np.full(b_mean.shape, np.exp(-a_mean))
    for m in range(1, 80):
        weight = np.exp(-a_mean + m * np.log(a_mean) - gammaln(m + 1))
        total = total + weight * gammainc(m, b_mean)
    return total


def escape_average(rc, start, field):
    nodes, weights = np.polynomial.legendre.leggauss(160)
    b_mean = reduced_field(field) * start * (1 + nodes) / 2
    return 0.5 * np.dot(weights, escape_poisson(rc / start, b_mean))


def forward_flux_escape(rc, start, step, n_in, n_out):
    """Steady diffusion with unit source at start and two absorbing ends."""
    radius = start * np.exp(step * np.arange(-n_in, n_out + 1))
    conductance = radius[:-1] * radius[1:] / np.diff(radius)
    outward = conductance - rc / 2
    inward = conductance + rc / 2
    size = len(radius) - 2
    bands = np.zeros((3, size))
    bands[1] = outward[1:] + inward[:-1]
    bands[0, 1:] = -inward[1:-1]
    bands[2, :-1] = -outward[1:-1]
    source = np.zeros(size)
    source[n_in - 1] = 1.0
    density = solve_banded((1, 1), bands, source)
    return outward[-1] * density[-1], radius[0], radius[-1]


def backward_field_solution(rc, start, field):
    """Finite-difference escape probability at start for each direction."""
    step, n_in, n_out, n_angle = 0.015, 130, 205, 60
    radius = start * np.exp(step * np.arange(-n_in + 1, n_out))
    n_rad = len(radius)
    dc = 2.0 / n_angle
    cosine = -1 + dc * (np.arange(n_angle) + 0.5)
    face = -1 + dc * np.arange(1, n_angle)
    difference = diags([-np.ones(n_angle - 1), np.ones(n_angle - 1)],
                       [0, 1], shape=(n_angle - 1, n_angle))
    face_flux = diags((1 - face**2) / dc) @ difference
    angular_laplace = -(difference.T @ face_flux) / dc
    angular_drift = 0.5 * (abs(difference).T @ face_flux)
    off = np.ones(n_rad - 1)
    first = diags([-off, off], [-1, 1]) / (2 * step)
    second = diags([off, -2 * np.ones(n_rad), off], [-1, 0, 1]) / step**2
    f = reduced_field(field)
    matrix = (kron(second + diags(1 - rc / radius) @ first,
                   identity(n_angle))
              + f * kron(diags(radius) @ first, diags(cosine))
              + kron(identity(n_rad), angular_laplace)
              + f * kron(diags(radius), angular_drift))
    rhs = np.zeros((n_rad, n_angle))
    last_drift = 1 - rc / radius[-1] + f * radius[-1] * cosine
    rhs[-1] = -(1 / step**2 + last_drift / (2 * step))
    solution = spsolve(matrix.tocsc(), rhs.ravel())
    return cosine, solution.reshape(n_rad, n_angle)[n_in - 1]


kT = thermal_energy(temperature)
rc = onsager_radius(temperature, eps_static)
escape = np.exp(-rc / r0)

# Work against the Coulomb force from r_c to infinity must equal kT.
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = 1e9 * const.physical_constants["Bohr radius"][0]
work = quad(lambda r: hartree * bohr_nm / (eps_static * r**2),
            rc, np.inf)[0]
assert abs(work / kT - 1) < 1e-6
assert 13.5 < rc < 14.5 and 0.125 < escape < 0.135

# Count particle flux, for a near and a far outer sphere.
flux_near, sink_near, outer_near = forward_flux_escape(
    rc, r0, 0.002, 1000, 1000)
flux_far, sink_far, outer_far = forward_flux_escape(
    rc, r0, 0.002, 1000, 3500)
formula_near = escape_between(rc, r0, sink_near, outer_near)
formula_far = escape_between(rc, r0, sink_far, outer_far)
assert abs(flux_near / formula_near - 1) < 2e-4
assert abs(flux_far / formula_far - 1) < 2e-4
# The far sphere still differs from infinity by about r_c/R = 0.002.
assert abs(flux_far / escape - 1) < 3e-3

# Field formula against a direct solution; grid error is below one percent.
bias_field = 0.05
cosine, grid_escape = backward_field_solution(rc, r0, bias_field)
b_grid = reduced_field(bias_field) * r0 * (1 + cosine) / 2
series_escape = escape_poisson(rc / r0, b_grid)
assert np.max(np.abs(grid_escape - series_escape)) < 0.005
grid_average = grid_escape.mean()
series_average = escape_average(rc, r0, bias_field)
assert abs(grid_average / series_average - 1) < 0.01

# Initial slope of the direction-averaged yield.
small_field = 1e-5
measured_slope = (escape_average(rc, r0, small_field) / escape - 1)
measured_slope /= small_field
formula_slope = reduced_field(1.0) * rc / 2
assert abs(measured_slope / formula_slope - 1) < 1e-3

# Scales and simple test cases for neglected effects. The absorbing hot core
# fixes neither the size nor the sign of the real short-range correction.
field_scale = 20 * kT / rc
pair_field = 10 * kT * rc / r0**2
mass = mass_ratio * const.m_e
speed = np.sqrt(3 * const.k * temperature / mass)
free_path = 1e9 * speed * mobility_cm2 * 1e-4 * mass / const.e
wavelength = 1e9 * const.hbar / (mass * speed)
hot_radius = np.sqrt(rc * free_path)
hot_escape = escape_between(rc, r0, hot_radius, np.inf)
diffusion_nm2_s = mobility_cm2 * kT * 1e14
drift_time_fs = 1e15 * r0**3 / (3 * diffusion_nm2_s * rc)
phonon_fs = 1e15 * const.h / (phonon_eV * const.e)
rc_optical = onsager_radius(temperature, eps_optical)


def distance_weight(r):
    return r**2 * np.exp(-1.5 * (r / r0)**2)


norm = quad(distance_weight, 0, 10 * r0)[0]
rms = np.sqrt(quad(lambda r: r**2 * distance_weight(r),
                   0, 10 * r0)[0] / norm)
assert abs(rms / r0 - 1) < 1e-6
spread_escape = quad(lambda r: np.exp(-rc / r) * distance_weight(r),
                     1e-6, 10 * r0)[0] / norm

print(f"Temperature: {temperature:.0f} K")
print(f"Static relative permittivity: {eps_static:.1f}")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Onsager radius: {rc:.2f} nm")
print(f"Initial separation: {r0:.1f} nm")
print(f"Ratio r_c/r0: {rc / r0:.3f}")
print(f"Zero-field escape: {100 * escape:.2f} percent")
print(f"Recombined fraction: {100 * (1 - escape):.2f} percent")
print(f"Escape from r0 = r_c: {100 * np.exp(-1):.1f} percent")
for distance in (5.0, 10.0):
    value = 100 * np.exp(-rc / distance)
    print(f"Escape from {distance:.0f} nm: {value:.2f} percent")
print(f"Flux test, outer sphere {outer_near:.1f} nm: "
      f"{100 * flux_near:.3f} percent")
print(f"Formula, same sphere: {100 * formula_near:.3f} percent")
print(f"Flux test, outer sphere {outer_far:.0f} nm: "
      f"{100 * flux_far:.3f} percent")
print(f"Formula, same sphere: {100 * formula_far:.3f} percent")
print(f"Field scale 2kT/(e r_c): {field_scale:.4f} MV/cm")
print(f"Field for 10 percent relative rise of direction average, linear: "
      f"{0.1 * field_scale:.5f} MV/cm")
for field in (0.01, 0.05, 0.1, 1.0):
    value = 100 * escape_average(rc, r0, field)
    print(f"Escape at {field:.2f} MV/cm: {value:.1f} percent")
print(f"Grid solution at {bias_field:.2f} MV/cm: "
      f"{100 * grid_average:.1f} percent")
print(f"Voltage for {bias_field:.2f} MV/cm across {oxide_nm:.0f} nm: "
      f"{0.1 * bias_field * oxide_nm:.2f} V")
near_electrode = escape_between(rc, r0, 1e-2, oxide_nm / 2)
print(f"Escape to a {oxide_nm / 2:.0f} nm sphere: "
      f"{100 * near_electrode:.1f} percent")
print(f"Escape, Gaussian cloud of rms {rms:.1f} nm: "
      f"{100 * spread_escape:.1f} percent")
for temp in (218.0, 398.0):
    value = 100 * np.exp(-onsager_radius(temp, eps_static) / r0)
    print(f"Escape at {temp:.0f} K: {value:.1f} percent")
print(f"Optical relative permittivity (rough): {eps_optical:.1f}")
print(f"Onsager radius, optical screening: {rc_optical:.1f} nm")
print(f"Escape, optical screening: "
      f"{100 * np.exp(-rc_optical / r0):.1f} percent")
print(f"Coulomb drift time from r0: {drift_time_fs:.0f} fs")
print(f"Phonon period at {phonon_eV:.2f} eV: {phonon_fs:.0f} fs")
print(f"Electron mobility (rough): {mobility_cm2:.0f} cm2/Vs")
print(f"Effective mass (rough): {mass_ratio:.1f} electron masses")
print(f"Electron mean free path: {free_path:.2f} nm")
print(f"Reduced electron wavelength: {wavelength:.2f} nm")
print(f"Hot-core radius: {hot_radius:.2f} nm")
print(f"Escape with absorbing hot core: {100 * hot_escape:.1f} percent")
print(f"Energy gain per free path at 1 MV/cm: "
      f"{0.1 * free_path / kT:.1f} kT")
print(f"Coulomb field at r0: {pair_field:.3f} MV/cm")
print(f"Breakdown field (rough): {breakdown_field:.0f} MV/cm")
print(f"Energy per pair (rough): {pair_energy_eV:.0f} eV")
print(f"Energy loss, fast electron (rough): {electron_loss:.2f} eV/nm")
print(f"Energy loss, alpha (rough): {alpha_loss:.0f} eV/nm")
print(f"Pair spacing, fast electron: "
      f"{pair_energy_eV / electron_loss:.0f} nm")
print(f"Pair spacing, alpha: {pair_energy_eV / alpha_loss:.2f} nm")
print("OK")
```

Running it gives:

```
Temperature: 300 K
Static relative permittivity: 3.9
Thermal energy kT: 0.02585 eV
Onsager radius: 14.28 nm
Initial separation: 7.0 nm
Ratio r_c/r0: 2.040
Zero-field escape: 13.00 percent
Recombined fraction: 87.00 percent
Escape from r0 = r_c: 36.8 percent
Escape from 5 nm: 5.75 percent
Escape from 10 nm: 23.97 percent
Flux test, outer sphere 51.7 nm: 17.133 percent
Formula, same sphere: 17.133 percent
Flux test, outer sphere 7676 nm: 13.023 percent
Formula, same sphere: 13.023 percent
Field scale 2kT/(e r_c): 0.0362 MV/cm
Field for 10 percent relative rise of direction average, linear: 0.00362 MV/cm
Escape at 0.01 MV/cm: 16.6 percent
Escape at 0.05 MV/cm: 30.4 percent
Escape at 0.10 MV/cm: 45.0 percent
Escape at 1.00 MV/cm: 92.5 percent
Grid solution at 0.05 MV/cm: 30.4 percent
Voltage for 0.05 MV/cm across 100 nm: 0.50 V
Escape to a 50 nm sphere: 17.3 percent
Escape, Gaussian cloud of rms 7.0 nm: 11.6 percent
Escape at 218 K: 6.0 percent
Escape at 398 K: 21.5 percent
Optical relative permittivity (rough): 2.1
Onsager radius, optical screening: 26.5 nm
Escape, optical screening: 2.3 percent
Coulomb drift time from r0: 155 fs
Phonon period at 0.06 eV: 69 fs
Electron mobility (rough): 20 cm2/Vs
Effective mass (rough): 0.5 electron masses
Electron mean free path: 0.94 nm
Reduced electron wavelength: 1.40 nm
Hot-core radius: 3.66 nm
Escape with absorbing hot core: 11.2 percent
Energy gain per free path at 1 MV/cm: 3.6 kT
Coulomb field at r0: 0.075 MV/cm
Breakdown field (rough): 10 MV/cm
Energy per pair (rough): 17 eV
Energy loss, fast electron (rough): 0.35 eV/nm
Energy loss, alpha (rough): 130 eV/nm
Pair spacing, fast electron: 49 nm
Pair spacing, alpha: 0.13 nm
OK
```
